Dear colleague,

The long-wave equation of a solidification front has solutions whose grooves become infinitely deep in finite time. The first calculation below reads this as a prediction for the ingot, and its conclusion is wrong.

The system is a model melt of aluminium with a little nickel, pulled at $V=$ 0.7 mm/s in a gradient $G=$ 10 K/mm, with 50 mm of solid already grown. I assume a partition coefficient $k=$ 0.005, a liquid diffusivity $D=$ 0.003 mm$^{2}$/s and a Gibbs--Thomson coefficient $\Gamma=$ 100 K\,nm. Lengths are in units of $\ell=D/V=$ 4290 nm and times in units of $D/V^2$. The front is $z=h(x,y,t)$ in the frame moving at $V$, with liquid at $z>h$, so a groove has $h<0$.

\textbf{Wrong attempt: the groove splits the ingot}

With $h=\varepsilon F/2$, lengths along the front scaled by $\sqrt{2\gamma/\varepsilon}$ and time by $4\gamma/\varepsilon^2$, the front obeys
\begin{equation}
F_\tau+\nabla^4F+\nabla\cdot[(2-F)\nabla F]+\alpha F=0,\qquad \alpha=\frac{4\gamma k}{\varepsilon^2}.
\label{siv}
\end{equation}
The parameters $\varepsilon$ and $\gamma$ are defined in the mended derivation. The composition is set so that $\alpha=$ 1.1.

Take $F(X,\tau)$ with period $2\pi$ and zero mean, and let $\psi_{XX}=F$ with $\psi$ periodic. Define, with integrals over one period,
\begin{equation}
E=\int\Big(\tfrac12F_X^2-F^2+\tfrac16F^3+\tfrac{\alpha}{2}\psi_X^2\Big)dX,\qquad N=\tfrac12\int\psi_X^2\,dX .
\end{equation}
Equation (\ref{siv}) is $F_\tau=\mu_{XX}$ with $\mu=-F_{XX}+\frac{F(F-4)}{2}-\alpha\psi$. Hence $E_\tau=-\int\mu_X^2\,dX$ and
\begin{equation}
N_\tau=\int\psi_X\mu_X\,dX=-3E+\int\Big(\tfrac12F_X^2-F^2+\tfrac{\alpha}{2}\psi_X^2\Big)dX\ \ge\ -3E .
\end{equation}
The last integral is non-negative for $\alpha\ge1$, because a mode of wavenumber $q$ enters with weight $[(q^2-1)^2+\alpha-1]/(2q^2)$.

Let $P=-3E$ be positive at the start. The Cauchy--Schwarz inequality gives $N_\tau^2\le\tfrac23NP_\tau$, so $P_\tau/P\ge\tfrac32N_\tau/N$. Therefore $N_\tau\ge P_0(N/N_0)^{3/2}$, and the smooth solution ends no later than
\begin{equation}
\tau_b=\frac{2N_0}{P_0}.
\end{equation}
If $F$ stayed above some $-B$, the bound $E\le E_0$ would limit $\int F_X^2\,dX$ and hence $F$, and the solution would continue. So the groove depth diverges.

For an initial groove $F=a\cos X+b\cos2X$,
\begin{equation}
E_0=2\pi\Big[\frac{(\alpha-1)a^2}{4}+\frac{(8+\alpha)b^2}{16}+\frac{a^2b}{8}\Big],\qquad N_0=2\pi\Big[\frac{a^2}{4}+\frac{b^2}{16}\Big].
\end{equation}
With $a=$ 3 and $b=$ −0.75 this gives $\tau_b=$ 5.10, or $t_b=$ 6.87 s. The attempt concludes
\begin{equation}
h_{\min}=\tfrac12\varepsilon F_{\min}\to-\infty ,
\label{bad}
\end{equation}
so that within 6.87 s the groove cuts through all 50 mm of solid. \emph{This is the wrong answer.}

\textbf{The symptom}

To cut the old solid, the groove bottom must move down through it at an average of at least 7.28 mm/s. Solid would have to melt at the bottom of the groove, while the front there is rejecting solute into the liquid.

\textbf{The faulty line}

It is (\ref{bad}). Equation (\ref{siv}) is derived for $\varepsilon\to0$ at fixed $F$ and fixed $F_\tau$. The limit $F\to-\infty$ at fixed $\varepsilon$ leaves that premise.

\textbf{The mended derivation}

Assume no diffusion in the solid, local equilibrium, isotropic surface energy and a temperature field fixed in the moving frame. Let $c$ be the liquid concentration divided by $C_\infty/k$, where $C_\infty$ is its value far ahead, and let the liquidus fall by $m$ per unit concentration. Then
\begin{equation}
c_t=\nabla^2c+c_{zz}+c_z\quad(z>h),\qquad c\to k\quad(z\to\infty),
\end{equation}
with $\nabla$ acting along the front. At $z=h$,
\begin{equation}
(1-k)\,c\,(1+h_t)=-c_z+\nabla h\cdot\nabla c,\qquad c=1-gh-\gamma K ,
\label{front}
\end{equation}
where $K$ is the curvature, positive for solid bulging into the liquid, $g=GDk/(VmC_\infty)$ and $\gamma=\Gamma Vk/(DmC_\infty)$. Put $g=1-\varepsilon$. To leading order $\gamma=\Gamma V^2/(GD^2)$.

Integrating the diffusion equation from $h$ to infinity and using (\ref{front}) gives
\begin{equation}
\partial_t\int_h^\infty(c-k)\,dz=k(1-c|_h)(1+h_t)+\nabla\cdot\int_h^\infty\nabla c\,dz .
\label{balance}
\end{equation}
Now let $h\sim\varepsilon$, $\nabla^2\sim\varepsilon$, $\partial_t\sim\varepsilon^2$ and $k\sim\varepsilon^2$, with $\gamma$ fixed. Then $K=-\nabla^2h$ to the order needed, and $c-k=w\,e^{-z}$ up to terms of order $\varepsilon^3$, with
\begin{equation}
w=e^h(c|_h-k)=1-k+\varepsilon h-\frac{h^2}{2}+\gamma\nabla^2h+O(\varepsilon^3).
\end{equation}
At order $\varepsilon^3$ the left side of (\ref{balance}) is $-h_t$ and the right side is $kh+\nabla^2w$, so
\begin{equation}
h_t+\gamma\nabla^4h+\nabla\cdot[(\varepsilon-h)\nabla h]+kh=0 ,
\end{equation}
which rescales to (\ref{siv}).

A small ripple grows at the rate $2q^2-q^4-\alpha$, so the threshold is $\alpha=1$ at $q=1$. There $\varepsilon^2=4\gamma k$. With $\gamma$ fixed, a $k$ of order one makes $\varepsilon$ of order one, and the derivation no longer applies. In the present model $\varepsilon=$ 0.0995.

For a front varying along $X$ near threshold, put $F=a\cos X+b\cos2X$. The second harmonic follows as $b=-a^2/9$, and
\begin{equation}
a_\tau=(1-\alpha)a+\frac{a^3}{18}.
\end{equation}
The cubic term is destabilising. The steady cells $a^2=18(\alpha-1)$ exist for $\alpha>1$, where the flat front is linearly stable, and they are unstable: the bifurcation is subcritical.

For a two-dimensional front, put $F=2\sum_jA\cos(\mathbf q_j\cdot\mathbf r)$ with three unit vectors $\mathbf q_j$ that sum to zero. To second order
\begin{equation}
A_\tau=(1-\alpha)A-A^2 ,
\end{equation}
so the hexagon branch $A=1-\alpha$ passes through threshold: the bifurcation is transcritical.

The fate of a deep groove has to come from (\ref{front}). Take a groove whose bottom remains its deepest and most concave point, deepens and sharpens with time, and starts with no richer liquid anywhere. By the second relation in (\ref{front}), the bottom then has the highest front concentration reached so far. The maximum principle for the diffusion equation makes it the highest in the liquid. Hence $c_z\le0$ there, and since $\nabla h=0$,
\begin{equation}
(1-k)\,c\,(1+h_t)=-c_z\ge0\quad\Rightarrow\quad h_t\ge-1 .
\end{equation}
In laboratory units the bottom recedes from the moving frame no faster than $V$. It never moves down into the old solid, and its depth after a time $t$ is at most $d_0+Vt$. Under these premises the depth stays finite at every finite time.

\textbf{The size of the error}

The initial groove is $d_0=\tfrac12\varepsilon(a-b)\ell=$ 800 nm deep. At $t_b$ its depth below the plane $z=0$ is at most 4.81 mm, all but the initial 800 nm of it beside newly grown solid. The wrong reading cuts 50 mm into the old solid, where the full model allows at most 800 nm. For this assumed melt the cut is overstated by a factor of at least 62.5 thousand.

With best regards